# How Carbon Protects Vacancy-Oxygen Centres in Irradiated Silicon: a program that tests the result

```python
# RESULT UNDER TEST: carbon raises the number of vacancy-oxygen (VO) centres that
# survive irradiation of silicon, because it captures self-interstitials.
# A = [VO], C = [substitutional carbon], C0 = initial C, F = separated pairs made
# per volume, kappa = capture radius of carbon / capture radius of VO,
# sigma = other interstitial sinks as an equivalent VO concentration.
#   L = ln(C0/C), u = 1-exp(-L),  A = C0 u + sigma L/kappa,
#   kappa F = C0 (L-u) + kappa C0 u + sigma L + sigma L^2/(2 kappa).
# Concentrations are in cm^-3, lengths in cm, times in s unless stated.
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Rough parameters of electron-irradiated Czochralski silicon. SINK is an assumed
# sink that never fills; it would need about 1e9 dislocations per cm^2. With wafer
# surfaces as the only other sinks, the rich/poor ratio is about 6.6, not 2.7.
T = 300.0
kT = k_B * T / q_e                       # eV
RADIUS = 0.5e-7                          # capture radius
OXYGEN, POOR, RICH, SINK = 1e18, 5e15, 1e17, 2e15
FLUX, FLUENCE, YIELD = 1e13, 2e17, 0.2   # cm^-2 s^-1, cm^-2, cm^-1
G = FLUX * YIELD
PAIRS = FLUENCE * YIELD
D_I = 1e-7                               # interstitial, under irradiation
D_V = 1e-3 * np.exp(-0.45 / kT)          # vacancy
D_CI = 0.4 * np.exp(-0.87 / kT)          # carbon interstitial
YEAR = 365.25 * 86400
UNIT = 1e16                              # internal concentration unit
NAMES = "V I VO C Ci CiO O V2O nV nVO nS".split()


def irradiate(carbon, pairs=PAIRS, kappa=1.0, sink=SINK, extra=(), d_i=D_I,
              d_v=D_V, attack=1.0, trapping=1.0, storage=0.0):
    """Integrate all species in time; nV, nVO, nS count interstitial fates."""
    kI, kV, kc = (4 * np.pi * RADIUS * d * UNIT for d in (d_i, d_v, D_CI))
    ret, pairing, products, divac, vback = (
        float(x in extra) for x in
        ("return", "pairing", "products", "divacancy", "vback"))

    def rhs(t, y, gen):
        V, I, A, C, Ci, Q, Ox, W = y[:8]
        bind = kV * Ox * V
        free = (kI + kV) * I * V
        hold = kappa * kI * C * I
        kill = attack * kI * A * I
        lost = kI * sink / UNIT * I
        trap = trapping * kc * Ox * Ci
        ret_A = ret * kc * A * Ci
        ret_V = ret * (kV + kc) * V * Ci
        cc = pairing * kc * C * Ci
        more_Q = products * kI * Q * I
        more_Ci = products * kI * Ci * I
        grow = divac * kV * A * V
        shrink = divac * kI * W * I
        back = vback * kV * Q * V
        return [gen - bind - free - ret_V - grow - back,
                gen - free - hold - kill - lost - more_Q - more_Ci - shrink,
                bind - kill - ret_A - grow + shrink,
                -hold + ret_A + ret_V - cc + back,
                hold - trap - ret_A - ret_V - cc - more_Ci,
                trap - more_Q - back,
                -bind + kill - trap + ret_A + back,
                grow - shrink, free, kill, lost]

    y = np.zeros(11)
    y[3], y[6] = carbon / UNIT, OXYGEN / UNIT
    for duration, gen in ((pairs / G, G / UNIT), (storage, 0.0)):
        if duration > 0:
            sol = solve_ivp(rhs, (0, duration), y, method="Radau", args=(gen,),
                            rtol=1e-7, atol=1e-12)
            assert sol.success
            y = sol.y[:, -1]
    return dict(zip(NAMES, y * UNIT))


def law(carbon, pairs=PAIRS, kappa=1.0, sink=SINK):
    """Closed law: returns surviving VO and L = ln(C0/C)."""
    def dose(L):
        u = -np.expm1(-L)
        return (carbon * (L - u) + kappa * carbon * u + sink * L
                + sink * L**2 / (2 * kappa)) / kappa
    L = brentq(lambda x: dose(x) / pairs - 1, 0, 1e3, xtol=1e-13)
    return -carbon * np.expm1(-L) + sink * L / kappa, L


# 1. Closed law against the full time-dependent equations
worst = 0.0
for c0, f, kap, s in ((POOR, PAIRS, 1, SINK), (RICH, PAIRS, 1, SINK),
                      (0.0, PAIRS, 1, SINK), (2e16, 6e16, 0.4, 3e15),
                      (2e16, 3e16, 2.5, 1e15), (POOR, 5e16, 1, 0.0)):
    full = irradiate(c0, f, kap, s)["VO"]
    worst = max(worst, abs(law(c0, f, kap, s)[0] / full - 1))
assert worst < 2e-3          # free recombination is left out of the law

# 2. Undepleted-carbon square-root law, with carbon far above the dose
K_big = 1e18 + SINK
root_law = K_big * (np.sqrt(1 + 2 * PAIRS / K_big) - 1)
assert abs(root_law / irradiate(1e18)["VO"] - 1) < 2e-3
root_zero = SINK * (np.sqrt(1 + 2 * PAIRS / SINK) - 1)
assert abs(root_zero / irradiate(0.0)["VO"] - 1) < 2e-3

# 3. Gain per added carbon atom: formula against differences of full solutions
gain = {}
for c0 in (POOR, RICH):
    A, L = law(c0)
    gain[c0] = ((c0 + SINK) * (1 - (1 + L) * np.exp(-L))
                / (A + c0 * np.exp(-L) + SINK))
    diff = (irradiate(1.03 * c0)["VO"] - irradiate(0.97 * c0)["VO"]) / (0.06 * c0)
    assert abs(gain[c0] / diff - 1) < 0.01

# 4. Interstitial mobility cancels
base = {c: irradiate(c) for c in (POOR, RICH)}
slow_I = irradiate(POOR, d_i=D_I / 100)["VO"]
assert abs(slow_I / base[POOR]["VO"] - 1) < 2e-3

# 5. No carbon, no sink and no interstitial clustering: almost nothing survives.
# Clustering would dominate here: with equal capture radii it leaves VO near 1e15.
bare = irradiate(0.0, sink=0.0)["VO"]
bare_law = np.sqrt(G / (4 * np.pi * RADIUS * D_I))
assert abs(bare / bare_law - 1) < 0.05   # free vacancies make up the rest

# 6. Controls: no attack on VO; no trap for carbon interstitials
safe = {c: irradiate(c, attack=0.0)["VO"] for c in (POOR, RICH)}
assert abs(safe[RICH] / safe[POOR] - 1) < 1e-3
untrapped = irradiate(RICH, extra=("return",), trapping=0.0, storage=YEAR)["VO"]
assert untrapped < 0.1 * base[RICH]["VO"]

# 7. Random walks on a periodic lattice, with no rate equation assumed
rng = np.random.default_rng(7)
MOVES = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                  [0, -1, 0], [0, 0, 1], [0, 0, -1]])


def lattice_survivors(carbon, pairs, n=40):
    site = np.zeros(n**3, dtype=np.int8)          # 1 carbon, 2 VO
    site[rng.choice(n**3, carbon, replace=False)] = 1
    for _ in range(pairs):
        v = rng.integers(n**3)
        while site[v]:
            v = rng.integers(n**3)
        site[v] = 2
        pos = rng.integers(n, size=3)
        while True:
            steps = MOVES[rng.integers(6, size=600)]
            path = (pos + np.cumsum(steps, axis=0)) % n
            index = (path[:, 0] * n + path[:, 1]) * n + path[:, 2]
            hit = np.flatnonzero(site[index])
            if hit.size:
                site[index[hit[0]]] = 0
                break
            pos = path[-1]
    return np.count_nonzero(site == 2)


walk = {}
for c0 in (50, 200):
    mean = np.mean([lattice_survivors(c0, 200) for _ in range(20)])
    walk[c0] = mean, c0 * (1 - np.exp(-200 / c0))
    assert abs(mean / walk[c0][1] - 1) < 0.05     # sampling scatter

# 8. Prompt recombination of a pair born 2 nm apart, with carbon around it
r_nm, d_nm, h = 0.5, 2.0, 0.01


def return_chance(carbon):
    kap = np.sqrt(4 * np.pi * r_nm * carbon * 1e-21)      # nm^-1
    return r_nm / d_nm * np.exp(-kap * (d_nm - r_nm))


n_grid = 40000
rho = r_nm + h * np.arange(1, n_grid + 1)
up, down = (rho + h / 2)**2, (rho - h / 2)**2
band = np.zeros((3, n_grid))
band[0, 1:], band[2, :-1] = up[:-1], down[1:]
band[1] = -up - down - h**2 * rho**2 * 4 * np.pi * r_nm * RICH * 1e-21
source = np.zeros(n_grid)
source[0] = -down[0]
grid_chance = solve_banded((1, 1), band, source)[round((d_nm - r_nm) / h) - 1]
assert abs(grid_chance / return_chance(RICH) - 1) < 2e-3

# 9. Effects left out of the law, one at a time and together
effects = {"C_i returns to V and VO": ("return",),
           "C_i pairs with C_s": ("pairing",),
           "C_i, C_iO_i capture I": ("products",),
           "VO captures V, I reverses it": ("divacancy",),
           "C_iO_i captures V": ("vback",),
           "all five together": ("return", "pairing", "products",
                                 "divacancy", "vback")}
changed = {name: [irradiate(c, extra=x, storage=YEAR)["VO"] for c in (POOR, RICH)]
           for name, x in effects.items()}
all_poor, all_rich = changed["all five together"]
assert all_rich > 1.3 * all_poor
slow_V = [irradiate(c, d_v=D_V / 100)["VO"] for c in (POOR, RICH)]

print(f"Temperature {T:.0f} K; capture radius {RADIUS*1e7:.1f} nm")
print(f"Oxygen {OXYGEN:.1e}, other sinks {SINK:.1e} cm^-3")
print(f"Electron flux {FLUX:.1e} cm^-2 s^-1, fluence {FLUENCE:.1e} cm^-2")
print(f"Pair yield {YIELD:.2f} cm^-1; pair rate {G:.1e} cm^-3 s^-1")
print(f"Irradiation time {PAIRS/G:.2e} s; pairs F {PAIRS:.2e} cm^-3")
print(f"D_I {D_I:.1e}, D_V {D_V:.2e}, D_Ci {D_CI:.2e} cm^2/s")
life = 1 / (4 * np.pi * RADIUS * D_CI * OXYGEN)
print(f"C_i lifetime before oxygen traps it {life:.0f} s")
for label, c in (("Poor", POOR), ("Rich", RICH)):
    A, L = law(c)
    b = base[c]
    print(f"{label}: initial carbon {c:.1e} cm^-3, L = {L:.4f}")
    print(f"  VO: law {A:.4e}, full equations {b['VO']:.4e} cm^-3")
    print(f"  survival A/F {100*A/PAIRS:.1f} %")
    print(f"  carbon displaced {c-b['C']:.3e} cm^-3")
    print(f"  I lost on VO {b['nVO']:.3e}, on sinks {b['nS']:.3e} cm^-3")
    print(f"  I lost on free V {b['nV']:.2e} cm^-3; free V {b['V']:.2e} cm^-3")
    print(f"  gain dA/dC0 at fixed dose {gain[c]:.4f}")
print(f"Rich/poor VO ratio {law(RICH)[0]/law(POOR)[0]:.2f}")
for f in (1e14, 1e15, 1e16):
    print(f"F {f:.0e} cm^-3: survival poor {100*law(POOR,f)[0]/f:.1f} %,"
          f" rich {100*law(RICH,f)[0]/f:.1f} %")
for kap in (0.3, 3.0):
    print(f"kappa {kap:.1f}: rich/poor ratio"
          f" {law(RICH,kappa=kap)[0]/law(POOR,kappa=kap)[0]:.2f}")
print(f"Largest relative error of law in tests {worst:.1e}")
print(f"No carbon, sinks kept: VO {law(0.0)[0]:.3e} cm^-3")
print(f"No carbon, no sinks, no I clustering: VO {bare:.2e}, estimate {bare_law:.2e} cm^-3")
print(f"VO immune to I: poor {safe[POOR]:.4e}, rich {safe[RICH]:.4e} cm^-3")
print(f"Rich, C_i never trapped, after 1 year: VO {untrapped:.2e} cm^-3")
for c0, (mean, expected) in walk.items():
    print(f"Lattice, {c0} carbon, 200 pairs: VO {mean:.1f}, law {expected:.1f}")
print("Change of VO by neglected effects (poor, rich):")
for name, values in changed.items():
    p, r = (100 * (v / base[c]["VO"] - 1) for v, c in zip(values, (POOR, RICH)))
    print(f"  {name}: {p:+.2f} %, {r:+.2f} %")
p, r = (100 * (v / base[c]["VO"] - 1) for v, c in zip(slow_V, (POOR, RICH)))
print(f"  vacancies 100 times slower: {p:+.3f} %, {r:+.3f} %")
print(f"Rich/poor ratio with all five effects {all_rich/all_poor:.2f}")
print(f"Escape of a {d_nm:.0f} nm pair: poor {1-return_chance(POOR):.4f},"
      f" rich {1-return_chance(RICH):.4f}")
E_loss, nu = 2.3, 1e15                   # rough thermal loss parameters of VO
for temp in (300.0, 620.0):
    tau = np.exp(E_loss * q_e / (k_B * temp)) / nu
    print(f"Thermal VO lifetime at {temp:.0f} K (rough) {tau:.1e} s")
print("no test failed")
```

Printed output:

```
Temperature 300 K; capture radius 0.5 nm
Oxygen 1.0e+18, other sinks 2.0e+15 cm^-3
Electron flux 1.0e+13 cm^-2 s^-1, fluence 2.0e+17 cm^-2
Pair yield 0.20 cm^-1; pair rate 2.0e+12 cm^-3 s^-1
Irradiation time 2.00e+04 s; pairs F 4.00e+16 cm^-3
D_I 1.0e-07, D_V 2.76e-11, D_Ci 9.70e-16 cm^2/s
C_i lifetime before oxygen traps it 1641 s
Poor: initial carbon 5.0e+15 cm^-3, L = 3.7284
  VO: law 1.2337e+16, full equations 1.2337e+16 cm^-3
  survival A/F 30.8 %
  carbon displaced 4.880e+15 cm^-3
  I lost on VO 2.766e+16, on sinks 7.457e+15 cm^-3
  I lost on free V 4.35e+11 cm^-3; free V 1.18e+11 cm^-3
  gain dA/dC0 at fixed dose 0.4292
Rich: initial carbon 1.0e+17 cm^-3, L = 0.3907
  VO: law 3.3120e+16, full equations 3.3120e+16 cm^-3
  survival A/F 82.8 %
  carbon displaced 3.234e+16 cm^-3
  I lost on VO 6.880e+15, on sinks 7.813e+14 cm^-3
  I lost on free V 4.66e+10 cm^-3; free V 1.23e+11 cm^-3
  gain dA/dC0 at fixed dose 0.0586
Rich/poor VO ratio 2.68
F 1e+14 cm^-3: survival poor 99.3 %, rich 100.0 %
F 1e+15 cm^-3: survival poor 93.4 %, rich 99.5 %
F 1e+16 cm^-3: survival poor 59.5 %, rich 95.3 %
kappa 0.3: rich/poor ratio 2.19
kappa 3.0: rich/poor ratio 3.08
Largest relative error of law in tests 2.2e-05
No carbon, sinks kept: VO 1.081e+16 cm^-3
No carbon, no sinks, no I clustering: VO 5.53e+12, estimate 5.64e+12 cm^-3
VO immune to I: poor 3.9998e+16, rich 4.0000e+16 cm^-3
Rich, C_i never trapped, after 1 year: VO 7.81e+14 cm^-3
Lattice, 50 carbon, 200 pairs: VO 49.1, law 49.1
Lattice, 200 carbon, 200 pairs: VO 125.7, law 126.4
Change of VO by neglected effects (poor, rich):
  C_i returns to V and VO: -0.06 %, -1.93 %
  C_i pairs with C_s: -0.04 %, -0.30 %
  C_i, C_iO_i capture I: +19.27 %, +3.10 %
  VO captures V, I reverses it: -1.83 %, -3.55 %
  C_iO_i captures V: -0.44 %, -1.59 %
  all five together: +16.37 %, -3.56 %
  vacancies 100 times slower: -0.094 %, -0.037 %
Rich/poor ratio with all five effects 2.22
Escape of a 2 nm pair: poor 0.7521, rich 0.7592
Thermal VO lifetime at 300 K (rough) 4.3e+23 s
Thermal VO lifetime at 620 K (rough) 5.0e+03 s
no test failed
```
